# The WKB exponent of a tilted rectangular barrier: verification in Python

```python
"""
Result under test: for a barrier phi - e*E*x on 0 < x < d, with eV = e*E*d < phi,
the WKB transmission exponent is -B, where
    B = 4 sqrt(2m) [phi^(3/2) - (phi-eV)^(3/2)] / (3 e hbar E),
and B -> 2 d sqrt(2 m phi)/hbar when V -> 0 at fixed thickness d.
phi: barrier above the emitter Fermi level; m: insulator effective mass;
E: field magnitude; V: bias; e > 0. Working units are eV and nm.
In these units the force e*E in eV/nm equals V/d in V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import digamma

ROOT = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9  # 1/(nm sqrt(eV))
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2 in eV nm

# Rough typical values for a thin SiO2 film between metal electrodes
phi, mass, d, V = 3.2, 0.4, 3.0, 1.5
fermi_depth = 5.0       # eV, electrode band bottom below Fermi level
eps_optical = 2.1       # fast dielectric response
gap = 9.0               # eV
breakdown = 10.0        # MV/cm


def exponent(phi, V, d, mass):
    """Derived closed form, for 0 < eV <= phi."""
    force = V / d
    return 4 * ROOT * np.sqrt(mass) * (phi**1.5 - (phi - V)**1.5) / (3 * force)


def action(phi, V, d, mass):
    """Twice the integral of kappa over the forbidden region."""
    end = d if V <= phi else d * phi / V
    f = lambda x: np.sqrt(max(mass * (phi - V * x / d), 0.0))
    return 2 * ROOT * quad(f, 0, end, epsabs=1e-11, epsrel=1e-11)[0]


# Closed form against direct quadrature
for case in [(3.2, 1.5, 3.0, 0.4), (1.1, 0.9, 5.0, 1.0),
             (4.0, 0.2, 1.5, 0.7), (2.0, 2.0, 4.0, 0.3)]:
    assert abs(exponent(*case) / action(*case) - 1) < 1e-8

# Closed form in Gaussian units against the same quadrature
charge_g = const.e * const.c * 10               # statcoulomb
field_g = (V / (d * 1e-7)) / (const.c * 1e-6)   # statvolt/cm
erg = const.e * 1e7                             # erg per eV
B_gauss = (4 * np.sqrt(2 * mass * const.m_e * 1e3)
           * ((phi * erg)**1.5 - ((phi - V) * erg)**1.5)
           / (3 * charge_g * const.hbar * 1e7 * field_g))
B = action(phi, V, d, mass)
assert abs(B_gauss / B - 1) < 1e-8

# Zero-bias limit, cancellation-free form, and small-bias series
B0 = 2 * d * ROOT * np.sqrt(mass * phi)
assert abs(action(phi, 1e-7, d, mass) / B0 - 1) < 1e-7
for bias in (1e-7, 0.3, 1.5, 3.2):
    a, b = np.sqrt(phi), np.sqrt(phi - bias)
    stable = 4 * d * ROOT * np.sqrt(mass) / 3 * (a*a + a*b + b*b) / (a + b)
    assert abs(stable / action(phi, bias, d, mass) - 1) < 1e-8
u = 0.02
ratio = action(phi, u * phi, d, mass) / B0
assert abs(ratio - (1 - u / 4 - u**2 / 24)) < u**3 / 40

# End of the direct regime and the triangular barrier above it
assert abs(action(phi, phi, d, mass) / B0 - 2 / 3) < 1e-8
V_high = 5.0
B_triangle = 4 * ROOT * np.sqrt(mass) * phi**1.5 / (3 * V_high / d)
assert abs(action(phi, V_high, d, mass) / B_triangle - 1) < 1e-8


def wall_factor(phi, V, mass):
    """Prefactor from matching WKB waves at two abrupt walls."""
    v1, v2 = np.sqrt(fermi_depth), np.sqrt(fermi_depth + V)
    w1, w2 = np.sqrt(phi / mass), np.sqrt((phi - V) / mass)
    return 16 * v1 * w1 * v2 * w2 / ((v1**2 + w1**2) * (v2**2 + w2**2))


def log_transmission(phi, V, d, mass):
    """Numerical Schroedinger solution; state is (psi, psi'/relative mass)."""
    k1 = ROOT * np.sqrt(fermi_depth)
    k2 = ROOT * np.sqrt(fermi_depth + V)
    rhs = lambda x, y: [mass * y[1], ROOT**2 * (phi - V * x / d) * y[0]]
    sol = solve_ivp(rhs, (d, 0), np.array([1.0 + 0j, 1j * k2]),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, slope = sol.y[:, -1]
    incident = (psi + slope / (1j * k1)) / 2
    return np.log(k2 / k1) - 2 * np.log(abs(incident))


# The remaining logarithmic error must stay small while B grows fourfold
g = wall_factor(phi, V, mass)
wave_rows = []
for scale in (1, 2, 4):
    lnT = log_transmission(phi, V, scale * d, mass)
    B_scaled = exponent(phi, V, scale * d, mass)
    error = lnT + B_scaled - np.log(g)
    assert abs(error) < 0.05 / scale
    wave_rows.append((scale * d, B_scaled, lnT, error))


# Image energy of an electron between two metal plates
def image_energy(s):
    bracket = -2 * np.euler_gamma - digamma(s) - digamma(1 - s)
    return -COULOMB / (4 * eps_optical * d) * bracket


n = np.arange(1, 20001)
for s in (0.1, 0.37, 0.5):
    x = s * d
    opposite = 1 / (2*x) + np.sum(1 / (2*n*d - 2*x) + 1 / (2*n*d + 2*x)
                                 - 2 / (2*n*d))
    explicit = -COULOMB / (2 * eps_optical) * opposite
    assert abs(explicit - image_energy(s)) < 1e-7

cells = 200000
s = (np.arange(cells) + 0.5) / cells
height = phi - V * s
image_height = np.maximum(height + image_energy(s), 0)
B_image = 2 * d * ROOT * np.sqrt(mass) * np.mean(np.sqrt(image_height))
B_twoband = 2 * d * ROOT * np.mean(np.sqrt(mass * height * (1 - height / gap)))

# Energy slope and thermal factor
c = 2 * ROOT * np.sqrt(mass) * (np.sqrt(phi) - np.sqrt(phi - V)) / (V / d)
h = 1e-3
numeric_slope = (action(phi + h, V, d, mass)
                 - action(phi - h, V, d, mass)) / (2 * h)
assert abs(c / numeric_slope - 1) < 1e-5
thermal = []
for temperature in (300.0, 400.0):
    kT = const.k * temperature / const.e
    supply = lambda en: c**2 * kT * np.logaddexp(0, -en / kT) * np.exp(c * en)
    direct = (quad(supply, -6, 0, limit=200)[0]
              + quad(supply, 0, 2, points=[0.2], limit=200)[0])
    factor = np.pi * c * kT / np.sin(np.pi * c * kT)
    assert abs(direct / factor - 1) < 1e-6
    thermal.append((temperature, kT, factor, phi / kT))

field = 10 * V / d
kappa1 = ROOT * np.sqrt(mass * phi)
kappa2 = ROOT * np.sqrt(mass * (phi - V))
variation = (V / d) / (2 * (phi - V) * kappa2)
B_thick = exponent(phi, V, 30.0, mass)
B_thin = exponent(phi, V, d - 0.1, mass)
B_heavy = exponent(phi, V, d, mass + 0.05)

print(f"barrier phi = {phi:.2f} eV; mass = {mass:.2f} m_e")
print(f"thickness = {d:.2f} nm; bias = {V:.2f} V")
print(f"field = {field:.2f} MV/cm = {field_g:.1f} statvolt/cm")
print(f"sqrt(2 m_e)/hbar = {ROOT:.4f} 1/(nm sqrt(eV))")
print(f"far-edge barrier phi-eV = {phi-V:.2f} eV")
print(f"phi^(3/2) = {phi**1.5:.4f} eV^(3/2)")
print(f"(phi-eV)^(3/2) = {(phi-V)**1.5:.4f} eV^(3/2)")
print(f"kappa at entrance, exit = {kappa1:.3f}, {kappa2:.3f} 1/nm")
print(f"|kappa'|/kappa^2 at exit = {variation:.4f} (no unit)")
print(f"B by quadrature = {B:.4f} (no unit)")
print(f"B by closed form = {exponent(phi, V, d, mass):.4f} (no unit)")
print(f"B in Gaussian units = {B_gauss:.4f} (no unit)")
print(f"square-barrier B0 = {B0:.4f} (no unit)")
print(f"exp(-B) = {np.exp(-B):.3e}; exp(-B0) = {np.exp(-B0):.3e}")
print(f"gain exp(B0-B) = {np.exp(B0-B):.2f} (no unit)")
u = V / phi
print(f"u = eV/phi = {u:.4f}; B/B0 = {B/B0:.5f}")
print(f"series 1-u/4-u^2/24 = {1-u/4-u*u/24:.5f} (no unit)")
for bias in (0.01, 0.5, 1.0, 2.0, 3.0, 3.2):
    print(f"bias {bias:.2f} V: B = {action(phi, bias, d, mass):.4f}")
print(f"triangular case, bias {V_high:.1f} V: B = {B_triangle:.4f}")
print(f"electrode Fermi depth = {fermi_depth:.1f} eV")
print(f"wall factor g = {g:.4f} (no unit)")
for width, b_w, lnT, error in wave_rows:
    print(f"d {width:.0f} nm: B {b_w:.4f}, ln T {lnT:.4f}, "
          f"ln T+B-ln g {error:.5f}")
print(f"optical permittivity = {eps_optical:.1f} (rough, no unit)")
print(f"image energy at mid-film = {image_energy(0.5):.4f} eV")
print(f"B with images = {B_image:.3f}; exp(-B) times {np.exp(B-B_image):.2f}")
print(f"band gap = {gap:.1f} eV (rough)")
print(f"two-band B = {B_twoband:.3f}; "
      f"exp(-B) times {np.exp(B-B_twoband):.1f}")
print(f"slope c = {c:.3f} 1/eV")
for temperature, kT, factor, over in thermal:
    print(f"{temperature:.0f} K: kT {kT:.5f} eV, thermal factor "
          f"{factor:.4f}, phi/kT {over:.1f}")
print(f"0.1 nm thinner: B = {B_thin:.3f}, exp(-B) times {np.exp(B-B_thin):.2f}")
print(f"mass +0.05 m_e: B = {B_heavy:.3f}, "
      f"exp(-B) times {np.exp(B-B_heavy):.3f}")
print(f"rough breakdown field = {breakdown:.0f} MV/cm; "
      f"field/breakdown = {field/breakdown:.2f}")
print(f"30 nm film, same bias: B = {B_thick:.1f}, "
      f"log10 exp(-B) = {-B_thick/np.log(10):.1f}")
print("checks complete")
```

Output:

```
barrier phi = 3.20 eV; mass = 0.40 m_e
thickness = 3.00 nm; bias = 1.50 V
field = 5.00 MV/cm = 16678.2 statvolt/cm
sqrt(2 m_e)/hbar = 5.1232 1/(nm sqrt(eV))
far-edge barrier phi-eV = 1.70 eV
phi^(3/2) = 5.7243 eV^(3/2)
(phi-eV)^(3/2) = 2.2165 eV^(3/2)
kappa at entrance, exit = 5.796, 4.225 1/nm
|kappa'|/kappa^2 at exit = 0.0348 (no unit)
B by quadrature = 30.3091 (no unit)
B by closed form = 30.3091 (no unit)
B in Gaussian units = 30.3091 (no unit)
square-barrier B0 = 34.7772 (no unit)
exp(-B) = 6.870e-14; exp(-B0) = 7.879e-16
gain exp(B0-B) = 87.19 (no unit)
u = eV/phi = 0.4688; B/B0 = 0.87152
series 1-u/4-u^2/24 = 0.87366 (no unit)
bias 0.01 V: B = 34.7500
bias 0.50 V: B = 33.3811
bias 1.00 V: B = 31.8990
bias 2.00 V: B = 28.5771
bias 3.00 V: B = 24.3440
bias 3.20 V: B = 23.1848
triangular case, bias 5.0 V: B = 14.8383
electrode Fermi depth = 5.0 eV
wall factor g = 3.8058 (no unit)
d 3 nm: B 30.3091, ln T -28.9693, ln T+B-ln g 0.00329
d 6 nm: B 60.6182, ln T -59.2799, ln T+B-ln g 0.00168
d 12 nm: B 121.2363, ln T -119.8989, ln T+B-ln g 0.00085
optical permittivity = 2.1 (rough, no unit)
image energy at mid-film = -0.1584 eV
B with images = 26.340; exp(-B) times 52.96
band gap = 9.0 eV (rough)
two-band B = 25.766; exp(-B) times 94.0
slope c = 6.286 1/eV
300 K: kT 0.02585 eV, thermal factor 1.0448, phi/kT 123.8
400 K: kT 0.03447 eV, thermal factor 1.0816, phi/kT 92.8
0.1 nm thinner: B = 29.299, exp(-B) times 2.75
mass +0.05 m_e: B = 32.148, exp(-B) times 0.159
rough breakdown field = 10 MV/cm; field/breakdown = 0.50
30 nm film, same bias: B = 303.1, log10 exp(-B) = -131.6
checks complete
```
